# Ratio of {311} defect decay times at two anneal temperatures: verification in Python

```python
# Result under test: if the decay time of {311} defects in annealed silicon is
#   tau(T) = tau0 * exp(E / (k T)),  E = 3.6 eV,  tau0 independent of T,
# then tau(670 C) / tau(815 C) = exp[(E/k)(1/T1 - 1/T2)], about 370.
# E: activation energy (eV); k: Boltzmann constant (eV/K);
# T1, T2: absolute temperatures of the cooler and hotter anneal (K);
# N: trapped interstitials (initially 1); I: free interstitials.
# The time constant at 815 C is a chosen round value, not a measurement.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = const.k / const.e
E = 3.6
C1, C2 = 670.0, 815.0
T1, T2 = C1 + const.zero_Celsius, C2 + const.zero_Celsius


def time_ratio(energy, cool, hot):
    return np.exp(energy / k * (1 / cool - 1 / hot))


ratio = time_ratio(E, T1, T2)
assert round(ratio, -1) == 370
energy_for_370 = np.log(370) * k / (1 / T1 - 1 / T2)

tau_hot = 10.0
tau_cool = tau_hot * ratio
rate_prefactor = np.exp(E / (k * T2)) / tau_hot
attempt_rate = const.k * T2 / const.h
entropy_in_k = np.log(rate_prefactor / attempt_rate)


# Thermal flux over the top of an anharmonic well, V(0)=0 and V(1)=E.
# Constant mass and length factors are omitted: they cancel in the ratio.
def barrier_flux(T):
    def weight(x):
        return np.exp(-E * (3 * x**2 - 2 * x**3) / (k * T))
    population = quad(weight, -0.5, 0)[0] + quad(weight, 0, 1)[0]
    return np.sqrt(T) * np.exp(-E / (k * T)) / population


flux_ratio = barrier_flux(T2) / barrier_flux(T1)
assert abs(flux_ratio / ratio - 1) < 0.01  # anharmonic correction is small


# Full kinetics with recapture and loss of free interstitials to the surface.
migration_energy = 1.0
loss_hot = 100.0
loss_cool = loss_hot / time_ratio(migration_energy, T1, T2)
recapture = 5.0


def time_to_fraction(tau, loss, b, fraction):
    def change(t, y):
        N, I = y
        emitted = N / tau
        captured = b * loss * N * I
        return [-emitted + captured, emitted - captured - loss * I]

    def reached(t, y):
        return y[0] - fraction
    reached.terminal = True
    reached.direction = -1
    run = solve_ivp(change, (0, 30 * tau), [1.0, 0.0], method="Radau",
                    events=reached, rtol=1e-7, atol=1e-11)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


kinetic_ratios = {}
hot_times = {}
for b in (0.0, recapture):
    for fraction in (np.exp(-1), 0.1):
        hot = time_to_fraction(tau_hot, loss_hot, b, fraction)
        cool = time_to_fraction(tau_cool, loss_cool, b, fraction)
        factor = np.log(1 / fraction) + b * (1 - fraction)
        # The reduced law neglects the small free population.
        assert abs(hot / (tau_hot * factor) - 1) < 0.005
        assert abs(cool / (tau_cool * factor) - 1) < 0.005
        assert abs(cool / hot / ratio - 1) < 0.01
        kinetic_ratios[b, fraction] = cool / hot
        hot_times[b, fraction] = hot

# Opposite temperature errors and an error in the activation energy.
temperature_error = 5.0
ratio_low = time_ratio(E, T1 + temperature_error, T2 - temperature_error)
ratio_high = time_ratio(E, T1 - temperature_error, T2 + temperature_error)
energy_error = 0.1
ratio_E_low = time_ratio(E - energy_error, T1, T2)
ratio_E_high = time_ratio(E + energy_error, T1, T2)

# Equivalent hold time of one linear ramp ending at the hold temperature.
ramp_rate = 50.0


def ramp_equivalent(hold):
    return quad(lambda T: np.exp(-E / k * (1 / T - 1 / hold)),
                hold - 500, hold, limit=200)[0] / ramp_rate


ramp_hot, ramp_cool = ramp_equivalent(T2), ramp_equivalent(T1)
ramp_estimate = k * T2**2 / (E * ramp_rate)
# The estimate omits a relative correction of order 2kT/E, about 5 percent.
assert abs(ramp_hot / ramp_estimate - 1) < 0.08
hold_ratio = (tau_cool - 2 * ramp_cool) / (tau_hot - 2 * ramp_hot)

# Rate prefactor proportional to T, for the two meanings of E.
ratio_linear = ratio * T2 / T1
T_mid = np.sqrt(T1 * T2)
ratio_slope = time_ratio(E - k * T_mid, T1, T2) * T2 / T1
assert abs(ratio_slope / ratio - 1) < 0.001

# Gaussian spread of emission energies: find the 1/e time of the average.
spread = 0.1
z = np.linspace(-8, 8, 4001)
weights = np.exp(-z**2 / 2)
weights /= weights.sum()


def spread_time(tau, T):
    def excess(log_time):
        rates = np.exp(log_time - spread * z / (k * T))
        return np.sum(weights * np.exp(-rates)) - np.exp(-1)
    return tau * np.exp(brentq(excess, -5, 5))


spread_ratio = spread_time(tau_cool, T1) / spread_time(tau_hot, T2)
assert abs(spread_ratio / ratio - 1) < 0.1

anneal = 60.0
left_hot = np.exp(-anneal / tau_hot)
left_cool = np.exp(-anneal / tau_cool)

print(f"activation energy: {E:.1f} eV")
print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"cooler anneal: {C1:.0f} C = {T1:.2f} K")
print(f"hotter anneal: {C2:.0f} C = {T2:.2f} K")
print(f"E/k: {E / k:.1f} K")
print(f"1/T1 - 1/T2: {1 / T1 - 1 / T2:.5e} 1/K")
print(f"exponent: {np.log(ratio):.4f} (no unit)")
print(f"decay-time ratio: {ratio:.1f} (no unit)")
print(f"energy giving ratio 370: {energy_for_370:.3f} eV")
print(f"wrong ratio from Celsius: {time_ratio(E, C1, C2):.2e} (no unit)")
print(f"ratio from barrier flux: {flux_ratio:.1f} (no unit)")
print(f"chosen decay time at 815 C: {tau_hot:.1f} s")
print(f"decay time at 670 C: {tau_cool:.0f} s = {tau_cool / 3600:.2f} h")
print(f"anneal length for fractions left: {anneal:.0f} s")
print(f"fraction left at 815 C: {left_hot:.5f} (no unit)")
print(f"fraction left at 670 C: {left_cool:.4f} (no unit)")
print(f"rate prefactor 1/tau0: {rate_prefactor:.2e} 1/s")
print(f"attempt rate kT/h at 815 C: {attempt_rate:.2e} 1/s")
print(f"entropy needed: {entropy_in_k:.2f} k")
print(f"recapture strength b: {recapture:.1f} (no unit)")
print(f"surface loss rate at 815 C: {loss_hot:.1f} 1/s")
print(f"surface loss rate at 670 C: {loss_cool:.1f} 1/s")
print(f"migration energy in loss rate: {migration_energy:.1f} eV")
for (b, fraction), value in kinetic_ratios.items():
    print(f"b={b:.0f}, fraction {fraction:.3f}: time at 815 C "
          f"{hot_times[b, fraction]:.2f} s, ratio {value:.1f}")
print(f"temperature error in each anneal: {temperature_error:.0f} K")
print(f"ratio range, opposite errors: {ratio_low:.0f} to {ratio_high:.0f}")
print(f"activation-energy error: {energy_error:.1f} eV")
print(f"ratio range, energy error: {ratio_E_low:.0f} to {ratio_E_high:.0f}")
print(f"ramp rate: {ramp_rate:.0f} K/s")
print(f"equivalent hold of one ramp, 815 C: {ramp_hot:.3f} s")
print(f"estimate kT^2/(E ramp rate), 815 C: {ramp_estimate:.3f} s")
print(f"equivalent hold of one ramp, 670 C: {ramp_cool:.3f} s")
print(f"ratio of hold times with two ramps: {hold_ratio:.1f} (no unit)")
print(f"ratio, prefactor ~ T, E in exponential: {ratio_linear:.1f}")
print(f"ratio, prefactor ~ T, E as plot slope: {ratio_slope:.1f}")
print(f"standard deviation of emission energy: {spread:.1f} eV")
print(f"ratio with energy spread: {spread_ratio:.1f} (no unit)")
print("done: every assertion held")
```

Printed output:

```
activation energy: 3.6 eV
Boltzmann constant: 8.617333e-05 eV/K
cooler anneal: 670 C = 943.15 K
hotter anneal: 815 C = 1088.15 K
E/k: 41776.3 K
1/T1 - 1/T2: 1.41286e-04 1/K
exponent: 5.9024 (no unit)
decay-time ratio: 365.9 (no unit)
energy giving ratio 370: 3.607 eV
wrong ratio from Celsius: 6.57e+04 (no unit)
ratio from barrier flux: 365.7 (no unit)
chosen decay time at 815 C: 10.0 s
decay time at 670 C: 3659 s = 1.02 h
anneal length for fractions left: 60 s
fraction left at 815 C: 0.00248 (no unit)
fraction left at 670 C: 0.9837 (no unit)
rate prefactor 1/tau0: 4.71e+15 1/s
attempt rate kT/h at 815 C: 2.27e+13 1/s
entropy needed: 5.34 k
recapture strength b: 5.0 (no unit)
surface loss rate at 815 C: 100.0 1/s
surface loss rate at 670 C: 19.4 1/s
migration energy in loss rate: 1.0 eV
b=0, fraction 0.368: time at 815 C 10.00 s, ratio 365.9
b=0, fraction 0.100: time at 815 C 23.03 s, ratio 365.9
b=5, fraction 0.368: time at 815 C 41.60 s, ratio 366.0
b=5, fraction 0.100: time at 815 C 68.02 s, ratio 365.9
temperature error in each anneal: 5 K
ratio range, opposite errors: 243 to 552
activation-energy error: 0.1 eV
ratio range, energy error: 311 to 431
ramp rate: 50 K/s
equivalent hold of one ramp, 815 C: 0.539 s
estimate kT^2/(E ramp rate), 815 C: 0.567 s
equivalent hold of one ramp, 670 C: 0.408 s
ratio of hold times with two ramps: 410.1 (no unit)
ratio, prefactor ~ T, E in exponential: 422.2
ratio, prefactor ~ T, E as plot slope: 365.9
standard deviation of emission energy: 0.1 eV
ratio with energy spread: 376.3 (no unit)
done: every assertion held
```
